# Oxygen Actinometry: Why the Emission Ratio Survives without Ground-State Atoms: a program that tests the result

```python
"""
Result under test: the O(844.6 nm)/Ar(750.4 nm) photon ratio is
    R = G (n_O + kappa n_O2) / n_Ar,
so it stays finite when ground-state O atoms vanish.
  n_O, n_O2, n_Ar : densities of O atoms, O2 molecules, Ar atoms (cm^-3)
  kappa = k_x/k_O : dissociative over direct excitation rate coefficient
  G = (k_O/k_Ar) Q, with Q the ratio of radiative yields (quenching on O2)
  delta = n_O/(2 n_0) : dissociated fraction, n_0 = O2 density before ignition
Closed forms assume Maxwellian electrons and sigma = s (1 - E/energy).
All kinetic input data are rough illustrative values. s_dis is low: rate fits
common in oxygen discharge models give a k_dis about seven times larger at 3 eV,
hence more dissociation and a smaller molecular share of the light.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.special import gamma

# ---------------- input data (cm, s, eV) ----------------
pressure_mtorr, gas_temp, argon_fraction = 50.0, 400.0, 0.05
electron_temp, n_e = 3.0, 1.0e10
E_O, bond, E_Ar, E_dis = 11.0, 5.1, 13.5, 6.0
E_x = E_O + bond
s_O, s_x, s_Ar, s_dis = 1.0e-17, 3.0e-18, 1.0e-17, 5.0e-17
A_O, A_Ar, quench = 3.0e7, 4.5e7, 1.0e-9
wall_loss = 500.0

n_total = pressure_mtorr * 1e-3 * const.torr / (const.k * gas_temp) * 1e-6
n_Ar = argon_fraction * n_total
n_0 = n_total - n_Ar


# ---------------- rate coefficients from their definition ----------------
def maxwell(energy, temp):
    return 2 / np.sqrt(np.pi) * np.sqrt(energy) * temp**-1.5 * np.exp(-energy / temp)


def druyvesteyn(energy, temp):
    """Energy distribution with the same mean energy, 1.5 temp."""
    scale = 1.5 * temp * gamma(0.75) / gamma(1.25)
    return 2 / gamma(0.75) * np.sqrt(energy) * scale**-1.5 * np.exp(-(energy / scale)**2)


def rate(s, threshold, temp, distribution=maxwell, falloff=np.inf):
    def integrand(energy):
        speed = 100 * np.sqrt(2 * const.e * energy / const.m_e)
        sigma = s * (1 - threshold / energy) / (1 + energy / falloff)
        return sigma * speed * distribution(energy, temp)
    return quad(integrand, threshold, threshold + 40 * temp,
                epsabs=0, epsrel=1e-10, limit=300)[0]


def rate_closed(s, threshold, temp):
    mean_speed = 100 * np.sqrt(8 * const.e * temp / (np.pi * const.m_e))
    return s * mean_speed * np.exp(-threshold / temp)


def kappa_closed(temp):
    return s_x / s_O * np.exp(-bond / temp)


for temp in (2.0, 3.0, 4.0, 5.0):
    for s, threshold in ((s_O, E_O), (s_x, E_x), (s_Ar, E_Ar), (s_dis, E_dis)):
        assert abs(rate(s, threshold, temp) / rate_closed(s, threshold, temp) - 1) < 1e-7
    assert abs(rate(s_x, E_x, temp) / rate(s_O, E_O, temp) / kappa_closed(temp) - 1) < 1e-7

# The Druyvesteyn function must be normalized and have the stated mean energy.
norm = quad(druyvesteyn, 0, 60, args=(electron_temp,), limit=300)[0]
mean = quad(lambda u: u * druyvesteyn(u, electron_temp), 0, 60, limit=300)[0]
assert abs(norm - 1) < 1e-6 and abs(mean - 1.5 * electron_temp) < 1e-5

k_O = rate(s_O, E_O, electron_temp)
k_x = rate(s_x, E_x, electron_temp)
k_Ar = rate(s_Ar, E_Ar, electron_temp)
k_dis = rate(s_dis, E_dis, electron_temp)
kappa = kappa_closed(electron_temp)


# ---------------- time-dependent rate equations from fresh gas ----------------
def simulate(wall, duration, excited_fragment=1.0):
    """Final O2, O, O*, Ar* densities. With excited_fragment=0 the same
    dissociation events give two ground-state atoms."""
    f = excited_fragment

    def rhs(t, y):
        mol, atom, atom_exc, ar_exc = y
        decay = (A_O + quench * mol) * atom_exc
        excite = n_e * (k_O * atom + f * k_x * mol)
        return [-n_e * (k_dis + k_x) * mol + 0.5 * wall * atom,
                n_e * (2 * k_dis + (2 - f) * k_x) * mol - n_e * k_O * atom
                + decay - wall * atom,
                excite - decay,
                n_e * k_Ar * n_Ar - (A_Ar + quench * mol) * ar_exc]

    def jac(t, y):
        mol, atom, atom_exc, ar_exc = y
        loss = A_O + quench * mol
        return np.array([
            [-n_e * (k_dis + k_x), 0.5 * wall, 0, 0],
            [n_e * (2 * k_dis + (2 - f) * k_x) + quench * atom_exc,
             -n_e * k_O - wall, loss, 0],
            [n_e * f * k_x - quench * atom_exc, n_e * k_O, -loss, 0],
            [-quench * ar_exc, 0, 0, -(A_Ar + quench * mol)]])

    sol = solve_ivp(rhs, (0, duration), [n_0, 0, 0, 0], method="Radau", jac=jac,
                    rtol=1e-8, atol=[1e3, 1e3, 1e-2, 1e-2])
    assert sol.success
    y = sol.y[:, -1]
    assert abs((2 * y[0] + y[1] + y[2]) / (2 * n_0) - 1) < 1e-7
    return y


def photon_ratio(y):
    return A_O * y[2] / (A_Ar * y[3])


def calibration(mol):
    """G from the closed-form rates and the radiative yields."""
    yields = (1 + quench * mol / A_Ar) / (1 + quench * mol / A_O)
    return s_O / s_Ar * np.exp((E_Ar - E_O) / electron_temp) * yields


def ratio_formula(atom, mol):
    return calibration(mol) * (atom + kappa * mol) / n_Ar


def apparent(y):
    """Dissociated fraction read off if R is taken as proportional to n_O."""
    return photon_ratio(y) * n_Ar / (2 * calibration(y[0]) * n_0)


# Ignition: upper levels have settled, atoms have hardly appeared.
early = simulate(wall_loss, 1e-6)
early_off = simulate(wall_loss, 1e-6, excited_fragment=0.0)
floor_ratio = ratio_formula(0.0, n_0)
assert abs(photon_ratio(early) / ratio_formula(early[1], early[0]) - 1) < 1e-4
assert abs(photon_ratio(early) / floor_ratio - 1) < 1e-3
assert photon_ratio(early_off) < 1e-3 * photon_ratio(early)

# Steady states over a wide range of wall losses: line with floor and reduced slope.
scan = []
for wall in (5.0, 50.0, 500.0, 5000.0, 50000.0):
    y = simulate(wall, 2.0)
    assert abs(photon_ratio(y) / ratio_formula(y[1], y[0]) - 1) < 1e-5
    scan.append((wall, y[1] / (2 * n_0), apparent(y), photon_ratio(y)))
scan = np.array(scan)
slope, intercept = np.polyfit(scan[:, 1], scan[:, 2], 1)
assert abs(intercept / (kappa / 2) - 1) < 1e-4
assert abs(slope / (1 - kappa / 2) - 1) < 1e-4

# Working point and the share of oxygen light that comes from molecules.
work = simulate(wall_loss, 2.0)
work_off = simulate(wall_loss, 2.0, excited_fragment=0.0)
delta, delta_app = work[1] / (2 * n_0), apparent(work)
share = kappa * work[0] / (work[1] + kappa * work[0])
assert abs(1 - photon_ratio(work_off) / photon_ratio(work) - share) < 1e-5
assert abs((delta_app / delta - 1) / (kappa * (1 - delta) / (2 * delta)) - 1) < 1e-4


def corrected(reading, kap):
    return (reading - kap / 2) / (1 - kap / 2)


assert abs(corrected(delta_app, kappa) / delta - 1) < 1e-4
delta_low = corrected(delta_app, 1.3 * kappa)
delta_high = corrected(delta_app, 0.7 * kappa)

# Dissociation at which the proportional reading is 10 percent too high.
delta_ten = kappa / (kappa + 0.2)
wall_ten = n_e * (k_dis + k_x) * (1 - delta_ten) / delta_ten
ten = simulate(wall_ten, 2.0)
excess_ten = apparent(ten) / (ten[1] / (2 * n_0)) - 1
assert abs(excess_ten - 0.1) < 1e-4

# ---------------- sizes of neglected effects ----------------
kappa_druy = (rate(s_x, E_x, electron_temp, druyvesteyn)
              / rate(s_O, E_O, electron_temp, druyvesteyn))
assert 0 < kappa_druy < kappa
kappa_recoil = rate(s_x, E_x + 1.0, electron_temp) / k_O
kappa_fall = (rate(s_x, E_x, electron_temp, falloff=50.0)
              / rate(s_O, E_O, electron_temp, falloff=50.0))
meta_o2 = 0.1 * (rate(s_x, E_x - 1.0, electron_temp) / k_x - 1)
meta_ar = 1e-4 * rate(1e-16, 2.0, electron_temp) / k_Ar
ion_ion = 1e-7 * n_e * 1e8 / (n_e * k_x * n_0)
quench_change = calibration(0.0) / calibration(n_0) - 1

# ---------------- output ----------------
print(f"pressure {pressure_mtorr:.0f} mTorr, gas temperature {gas_temp:.0f} K, "
      f"Ar fraction {argon_fraction:.2f}")
print(f"electron temperature {electron_temp:.1f} eV, density {n_e:.1e} cm^-3")
print(f"thresholds: O {E_O:.1f}, O2 dissociative {E_x:.1f}, Ar {E_Ar:.1f}, "
      f"dissociation {E_dis:.1f} eV")
print(f"O2 bond energy used: {bond:.1f} eV")
print(f"cross-section scales: O {s_O:.1e}, O2 dissociative {s_x:.1e} cm^2")
print(f"cross-section scales: Ar {s_Ar:.1e}, dissociation {s_dis:.1e} cm^2")
print(f"radiative decay: O* {A_O:.1e}, Ar* {A_Ar:.1e} s^-1")
print(f"quenching {quench:.1e} cm^3/s, wall loss of O {wall_loss:.0f} s^-1")
print(f"initial O2 density n_0 = {n_0:.4e} cm^-3, n_Ar = {n_Ar:.4e} cm^-3")
print(f"k_O   = {k_O:.4e} cm^3/s")
print(f"k_x   = {k_x:.4e} cm^3/s")
print(f"k_Ar  = {k_Ar:.4e} cm^3/s")
print(f"k_dis = {k_dis:.4e} cm^3/s")
print(f"kappa = {kappa:.5f}, floor kappa/2 = {100 * kappa / 2:.3f} percent")
print(f"k_O/k_Ar = {k_O / k_Ar:.4f}, G in undissociated gas = {calibration(n_0):.4f}")
print(f"ratio R for zero O atoms, formula = {floor_ratio:.4f}")
print(f"simulated R at 1 microsecond = {photon_ratio(early):.4f}")
print(f"n_O/n_O2 at 1 microsecond = {early[1] / early[0]:.3e}")
print(f"same, ground-state fragments only: R = {photon_ratio(early_off):.3e}")
print("steady states: wall loss s^-1, true percent, apparent percent, R")
for wall, true, app, ratio in scan:
    print(f"  {wall:8.0f}  {100 * true:9.4f}  {100 * app:9.4f}  {ratio:9.4f}")
print(f"line through them: intercept {100 * intercept:.4f} percent, slope {slope:.5f}")
print(f"working point: n_O = {work[1]:.4e} cm^-3, n_O2 = {work[0]:.4e} cm^-3")
print(f"working point: R = {photon_ratio(work):.4f}, "
      f"with ground-state fragments only {photon_ratio(work_off):.4f}")
print(f"true dissociation {100 * delta:.3f} percent, apparent {100 * delta_app:.3f} percent")
print(f"apparent/true = {delta_app / delta:.3f}")
print(f"share of O light from molecules = {100 * share:.2f} percent")
print(f"corrected reading, kappa 30 percent too high: {100 * delta_low:.3f} percent")
print(f"corrected reading, kappa 30 percent too low: {100 * delta_high:.3f} percent")
print(f"dissociation for a 10 percent overestimate = {100 * delta_ten:.2f} percent")
print(f"simulated overestimate there = {100 * excess_ten:.3f} percent")
for temp in (2.0, 3.0, 4.0, 5.0):
    print(f"T_e = {temp:.0f} eV: floor kappa/2 = {100 * kappa_closed(temp) / 2:.3f} percent")
print("neglected effects:")
print(f"  Druyvesteyn electrons: kappa = {kappa_druy:.5f}, "
      f"floor {100 * kappa_druy / 2:.3f} percent")
print(f"  threshold 1 eV higher (fragment energy): kappa = {kappa_recoil:.5f}")
print(f"  cross sections falling as 1/(1+energy/50 eV): kappa = {kappa_fall:.5f}")
print(f"  10 percent O2 in a 1 eV metastable: k_x up {100 * meta_o2:.2f} percent")
print(f"  Ar metastables (1e-4 of Ar, 1e-16 cm^2): Ar light up {100 * meta_ar:.2f} percent")
print(f"  O+ O- neutralization (1e8 cm^-3 O+, O- = n_e, 1e-7 cm^3/s),")
print(f"    at most {100 * ion_ion:.2f} percent of dissociative excitation")
print(f"  G change from no to full dissociation: {100 * quench_change:.2f} percent")
print("finished without a failed check")
```

It prints:

```
pressure 50 mTorr, gas temperature 400 K, Ar fraction 0.05
electron temperature 3.0 eV, density 1.0e+10 cm^-3
thresholds: O 11.0, O2 dissociative 16.1, Ar 13.5, dissociation 6.0 eV
O2 bond energy used: 5.1 eV
cross-section scales: O 1.0e-17, O2 dissociative 3.0e-18 cm^2
cross-section scales: Ar 1.0e-17, dissociation 5.0e-17 cm^2
radiative decay: O* 3.0e+07, Ar* 4.5e+07 s^-1
quenching 1.0e-09 cm^3/s, wall loss of O 500 s^-1
initial O2 density n_0 = 1.1467e+15 cm^-3, n_Ar = 6.0353e+13 cm^-3
k_O   = 2.9630e-11 cm^3/s
k_x   = 1.6239e-12 cm^3/s
k_Ar  = 1.2877e-11 cm^3/s
k_dis = 7.8437e-10 cm^3/s
kappa = 0.05481, floor kappa/2 = 2.740 percent
k_O/k_Ar = 2.3010, G in undissociated gas = 2.2727
ratio R for zero O atoms, formula = 2.3666
simulated R at 1 microsecond = 2.3672
n_O/n_O2 at 1 microsecond = 1.572e-05
same, ground-state fragments only: R = 6.569e-04
steady states: wall loss s^-1, true percent, apparent percent, R
         5    61.1196    62.1851    54.1074
        50    13.5845    15.9525    13.7997
       500     1.5477     4.2455     3.6673
      5000     0.1570     2.8929     2.4985
     50000     0.0157     2.7555     2.3798
line through them: intercept 2.7403 percent, slope 0.97260
working point: n_O = 3.5494e+13 cm^-3, n_O2 = 1.1290e+15 cm^-3
working point: R = 3.6673, with ground-state fragments only 1.3369
true dissociation 1.548 percent, apparent 4.246 percent
apparent/true = 2.743
share of O light from molecules = 63.55 percent
corrected reading, kappa 30 percent too high: 0.708 percent
corrected reading, kappa 30 percent too low: 2.373 percent
dissociation for a 10 percent overestimate = 21.51 percent
simulated overestimate there = 10.000 percent
T_e = 2 eV: floor kappa/2 = 1.171 percent
T_e = 3 eV: floor kappa/2 = 2.740 percent
T_e = 4 eV: floor kappa/2 = 4.191 percent
T_e = 5 eV: floor kappa/2 = 5.409 percent
neglected effects:
  Druyvesteyn electrons: kappa = 0.00388, floor 0.194 percent
  threshold 1 eV higher (fragment energy): kappa = 0.03927
  cross sections falling as 1/(1+energy/50 eV): kappa = 0.05090
  10 percent O2 in a 1 eV metastable: k_x up 3.96 percent
  Ar metastables (1e-4 of Ar, 1e-16 cm^2): Ar light up 4.62 percent
  O+ O- neutralization (1e8 cm^-3 O+, O- = n_e, 1e-7 cm^3/s),
    at most 0.54 percent of dissociative excitation
  G change from no to full dissociation: 1.24 percent
finished without a failed check
```
